The Ioffe-Pritchard Trap: Maxwell's Equations and Trap Frequencies

## Second half: frequencies, numbers and limits

The first half considered an atom with energy U = μ|B|, where μ = g_F m_F μ_B > 0. The bias B0 is the field at the centre, B' is the transverse gradient, and B'' is the second derivative of B_z along the axis. For a current-free region and a winding unchanged by a quarter turn about z combined with z → −z, the field through second order is

B_x = B'x − B''xz/2,
B_y = −B'y − B''yz/2,
B_z = B0 + B''z²/2 − B''ρ²/4, with ρ² = x² + y².

I call this the truncated field. Its modulus is

|B| = B0 + (1/2)B''z² + (1/2)(B'²/B0 − B''/2)ρ² + third order.

Q: How do these coefficients become frequencies?

A: Through Newton's equation for an atom of mass m. Near the centre the force along x is

m d²x/dt² = −∂U/∂x = −μ(B'²/B0 − B''/2)x.

This is a harmonic oscillator with m ω_r² equal to the coefficient of −x. The equation for y is the same, and the one for z has the coefficient μB''. Therefore

ω_r² = (μ/m)(B'²/B0 − B''/2),
ω_z² = μB''/m.

Gravity and collisions are left out here. The axial frequency does not contain B0 or B'. The radial frequency contains all three field parameters.

Q: Why does a larger bias weaken the radial trap? I would have expected a stronger field to hold the atom more firmly.

A: The force depends on how |B| changes, not on its value. A transverse field B'ρ added at right angles to a bias B0 lengthens the field vector by about B'²ρ²/(2B0). The larger the bias, the less a perpendicular addition lengthens it. Meanwhile B_z itself falls by B''ρ²/4 away from the axis, and this fall does not depend on the bias. The first effect confines and the second expels.

They balance when

B'²/B0 = B''/2, or B0 = 2B'²/B''.

Radial confinement at the centre requires a bias below this critical value, and axial confinement requires B'' > 0. With B' = 0 the radial stiffness is −B''/2, so a bias with axial curvature alone does not make a trap.

Q: Could I avoid the loss by using a state with μ < 0 and reversing the signs of the curvatures?

A: No. Add the three squared frequencies:

ω_z² + 2ω_r² = (μ/m)[B'' + 2B'²/B0 − B''] = 2μB'²/(mB0).

The curvature B'' has cancelled: it moves stiffness between the axial and radial directions without changing the sum. For μ < 0 the sum is negative, or zero if B' = 0, so the three squares cannot all be positive. In this field a strong-field-seeking atom has no stable centre.

The same relation shows when the trap is isotropic. Setting the two stiffnesses equal gives

B'²/B0 − B''/2 = B'',
B'²/B0 = 3B''/2,
B0 = 2B'²/(3B''),

which is one third of the critical bias.

Q: I should like to see whether B''/2 matters for reasonable numbers.

A: Take a model atom of mass 100 u in the state F = 2, m_F = 2 with g_F = 1/2. No real element is meant. Then g_F m_F = 1, so μ = μ_B = 9.274 × 10⁻²⁴ J/T, and

μ/m = 55.849 m² s⁻² T⁻¹.

Let B' = 2 T/m and B'' = 200 T/m². The axial frequency is the same for every bias:

ω_z = √(55.849 × 200) rad/s = 105.69 rad/s,
ω_z/2π = 16.82 Hz.

In case A the bias is 0.2 mT. The radial stiffness of |B| is

2²/(0.2 × 10⁻³) − 200/2 = 20000 − 100 = 19900 T/m²,

which gives

ω_r = √(55.849 × 19900) rad/s = 1054.2 rad/s,
ω_r/2π = 167.79 Hz.

The trap is about ten times tighter in frequency across the axis than along it. Without −B''/2 the radial result would be 168.21 Hz, which is too high by 0.25% of the correct value.

Q: A quarter of a percent. You have taken considerable trouble over very little.

A: In case A the correction is small because B'²/B0 is large. In case B I raise the bias to 10 mT and change nothing else:

2²/(10 × 10⁻³) − 200/2 = 400 − 100 = 300 T/m²,
ω_r = √(55.849 × 300) rad/s = 129.44 rad/s,
ω_r/2π = 20.60 Hz.

Without the correction one would obtain 23.79 Hz, which is 15% above the correct value. The isotropic bias for this gradient and curvature is 13.33 mT, and the critical bias is 40 mT. Near the critical bias the incomplete formula still predicts a trap where the radial stiffness is vanishing.

Q: These frequencies come from a quadratic expansion. Has anything been compared with the motion in the unexpanded modulus?

A: Yes. Newton's equation was integrated with U = μ|B|, where |B| is the full square root for the truncated field. The atom was released at rest 0.5 μm from the centre, along x in one run and along z in another, and the frequency was taken from the times at which it crossed the centre. For case A this gives 167.785 Hz radially, against 167.786 Hz from the formula. For case B both values are 20.601 Hz. The axial values agree at 16.821 Hz in both cases. The comparison tests the radial formula to one part in 10⁴, which is fine enough to detect the missing term even in case A.

Q: There is a difference in the last digit of the radial value for case A. Is it an error of the integration?

A: The finite amplitude accounts for a difference of that size. In case A the curvature is a small part of the radial stiffness, so for this estimate take |B| ≈ √(B0² + B'²x²). Define the length ℓ = B0/B'. Then

|B| = B0√(1 + x²/ℓ²) = B0[1 + x²/(2ℓ²) − x⁴/(8ℓ⁴) + ...].

The equation of motion, with ω² = μB0/(mℓ²), is

d²x/dt² = −ω²x + ω²x³/(2ℓ²).

Insert x = a cos Ωt and use cos³θ = (3/4)cos θ + (1/4)cos 3θ. Keeping the part that oscillates at Ω gives

Ω² = ω²[1 − 3a²/(8ℓ²)],
Ω ≈ ω[1 − 3a²/(16ℓ²)].

In case A ℓ = 0.10 mm. With a = 0.5 μm the relative shift is −(3/16)(0.005)² ≈ −5 × 10⁻⁶, or about −0.0008 Hz. This is consistent with the difference in the rounded values.

Along the axis there is no such shift in the truncated field. There B_x = B_y = 0 and |B| = B0 + B''z²/2, which is quadratic without further terms.

Q: So ℓ is the distance within which I may trust the radial formula?

A: It sets the transverse scale near z = 0 when B''/2 is a small part of B'²/B0, as in case A: the transverse displacement must then be small compared with ℓ. An axial displacement has to be limited separately, because the x and y stiffnesses change with z. Near the critical bias this condition is not enough, because the radial stiffness itself is small. At ρ = ℓ the transverse field B'ρ equals the bias, and an expansion in B'ρ/B0 converges only slowly. For case A the increase of |B| above its central value, along x, is as follows.

At x = 10 μm: 0.9925 μT in full, 0.9950 μT from the quadratic form.
At x = 100 μm: 82.5 μT in full, 99.5 μT from the quadratic form.

The quadratic form is too high by 0.25% of the full increase at the first distance and by 21% at the second. Far beyond ℓ, as long as the curvature terms remain small, the modulus approaches B'ρ and the potential becomes linear in ρ. In case B ℓ = 5 mm, and along x at z = 0 the nearly harmonic range is much wider, at the cost of a weaker trap. An axial displacement matters sooner: the term −B'B''zx²/(2B0) in |B| lowers the x stiffness by about 7% at z = 0.5 mm.

This also shows the price of a very small bias. It raises ω_r roughly as 1/√B0, but it shrinks the harmonic region in proportion to B0 and lowers the Larmor frequency.

Q: You promised to check that the spin can follow the field.

A: The Larmor frequency at the centre is g_F μ_B B0/h. It is 1.40 MHz in case A and 70.0 MHz in case B. The ratios to the radial frequency are about 8.3 × 10³ and 3.4 × 10⁶.

The relevant comparison is with the rate at which the field direction turns. Near the centre the field is tilted by an angle of about B'ρ/B0 = ρ/ℓ. An atom oscillating with amplitude a has a largest speed of ω_r a, so the direction turns at most at about

ω_r a/ℓ.

For a smaller than ℓ this is below ω_r, and ω_r is far below the Larmor angular frequency in both cases. Adiabatic following is therefore a reasonable assumption here. The estimate does not give a loss rate, and it fails if B0 is reduced towards zero, because the Larmor frequency then falls while ω_r grows.

The other assumption is the linear Zeeman energy. For most states it requires the hyperfine splitting to be large compared with the Zeeman energies, and this has to be checked, particularly at the larger bias. The state F = 2, m_F = 2 of an atom with electronic angular momentum 1/2 and nuclear spin 3/2, for which g_F is about 1/2, is an exception. No other state of its two hyperfine levels has the same projection of the total angular momentum along the field, so the field cannot mix it with another of them, and its energy stays linear. For the model atom linearity is postulated.

Q: You also left out gravity. An atom is not weightless because the formula is easier that way.

A: Let the trap axis be horizontal and let y point upwards. In the harmonic region the potential is

(1/2)m ω_r² y² + mgy,

with g the acceleration of gravity. Its derivative vanishes at y = −g/ω_r². The sag is 8.8 μm in case A and 0.585 mm in case B.

For a strictly harmonic potential the sag would not alter the frequency. The real potential is not harmonic, and in case A it is softer away from the axis. There, with the curvature again neglected in this small estimate, the second derivative of B0√(1 + y²/ℓ²) is

(B0/ℓ²)(1 + y²/ℓ²)^(−3/2) ≈ (B0/ℓ²)[1 − 3y²/(2ℓ²)].

The frequency of the vertical oscillation goes as the square root, so its relative change is −(3/4)(8.8/100)², or about −0.6%. That is larger than the 0.25% due to B''/2. The horizontal radial oscillation is shifted less: the second derivative with respect to x of B0√(1 + (x² + y²)/ℓ²) at x = 0 is (B0/ℓ²)(1 + y²/ℓ²)^(−1/2), which changes that frequency by −(1/4)(8.8/100)², or about −0.2%. The two radial frequencies are then no longer equal. The frequencies given above are those of the trap without gravity, and a comparison with a measurement at this precision would have to include the sag. The sag also acts on the axial motion. The transverse components give |B| a third-order term B'B''z(y² − x²)/(2B0), which at y ≠ 0 displaces the equilibrium along z and couples the y and z motions. In case A the axial frequency falls by about 0.2%. Most of this comes not from that coupling but from the fourth-order term −B'²B''y²z²/(4B0²): the axial field grows away from z = 0, so the transverse field at the sagged position lengthens the field vector less there. The relative change of frequency from this term is −(1/4)(8.8/100)². In case B the sag is about 12% of ℓ, but the estimate above cannot be carried over, because the curvature is not negligible there. There the frequencies must be taken from the normal modes, that is, from the whole matrix of second derivatives of the full modulus of the truncated field, including the yz coupling, at the displaced equilibrium (y ≈ −0.59 mm, z ≈ −0.035 mm). Both radial modes stay within 0.01% of 20.60 Hz, and the mode mainly along the axis falls by about 1.6%, to 16.55 Hz.

Q: What happens well away from the centre along the axis? Your transverse components contain B' ∓ B''z/2, so the gradients along x and y are no longer equal.

A: They are not. At a fixed height z, set y = 0 and keep terms through x². Let b = B0 + B''z²/2 be the field on the axis at that height. Then

B_x = (B' − B''z/2)x,
B_z = b − B''x²/4,

and the same expansion of the square root as before gives

|B| = b + (1/2)[(B' − B''z/2)²/b − B''/2]x² + ...

Between the centre and the height found below, the x gradient is reduced and the axial field is larger, so both changes weaken the first term. The stiffness vanishes when

(B' − B''z/2)² = (B''/2)(B0 + B''z²/2).

Expand both sides:

B'² − B'B''z + B''²z²/4 = B''B0/2 + B''²z²/4.

The quadratic terms cancel, and division by B'B'' leaves

z = B'/B'' − B0/(2B').

This is 10 mm − 0.05 mm = 9.95 mm in case A and 10 mm − 2.5 mm = 7.5 mm in case B. Above that height the axis repels the atom along x. Exchanging x and y reverses the sign of z, so the y stiffness vanishes at the opposite height. At the critical bias the formula gives z = 0, in agreement with the loss of radial stiffness at the centre.

These heights are properties of the truncated field. In a real winding the field has further terms, and the result applies if they are still negligible at such a distance. That depends on the size and shape of the winding.

Q: Then test the central formula on a real winding, not on the field from which you derived it.

A: A single closed wire can have the required symmetry. Consider a curve shaped like the seam of a baseball, on a sphere of radius R:

x = R(0.7 cos t + 0.3 cos 3t),
y = R(0.7 sin t − 0.3 sin 3t),
z = 2R√(0.7 × 0.3) sin 2t.

Replacing t by t + π/2 turns (x, y, z) into (−y, x, −z) and keeps the direction of travel along the wire. The current is therefore unchanged by the quarter turn about z combined with z → −z, although the wire does not resemble four bars and two coils.

For R = 30 mm and 1000 ampere-turns, the law of Biot and Savart gives B0 = 4.608 mT, B' = 1.310 T/m and B'' = 47.68 T/m². The axes were not turned to remove the xy term of the potential. With the quadratic part of the potential written α(x² − y²) + γxy and the field taken as its gradient, ∂B_x/∂x = 2α and ∂B_y/∂x = γ at the centre, so

B' = 2√(α² + γ²/4) = √[(∂B_x/∂x)² + (∂B_y/∂x)²].

The predicted radial stiffness is

(1.310)²/(4.608 × 10⁻³) − 47.68/2 ≈ 348.65 T/m²,

evaluated with the unrounded inputs. Differentiating the modulus of the Biot-Savart field directly gives 348.65 T/m² along both x and y, and 47.68 T/m² along z. The agreement is tested to one part in 10⁴ of the sum B'²/B0 + B''. Leaving out B''/2 would add 23.8 T/m², an excess of about 7% over the correct radial stiffness.

Q: So the correction belongs to the symmetry and to Maxwell's equations, and not to a particular arrangement of bars?

A: Yes, for small oscillations about the centre. The winding determines the values of B0, B' and B''. Once they are known, a current-free field with this symmetry has no freedom left in the quadratic part of |B|. The numerical output lists the values for both biases and for the coil.

Values computed for the example and the checks

```
Symmetry-allowed potential terms through cubic order: 4
Model mass: 100 u
F = 2, m_F = 2, g_F = 0.5
Magnetic moment: 9.27401e-24 J/T
Moment/mass: 55.8494 m^2 s^-2 T^-1
Gradient B': 2.0 T/m
Curvature B'': 200.0 T/m^2
A: bias B0: 0.2 mT
A: B'^2/B0: 20000.0 T/m^2
A: radial stiffness of |B|: 19900.0 T/m^2
A: omega_r: 1054.23 rad/s
A: omega_z: 105.69 rad/s
A: radial frequency, formula: 167.786 Hz
A: radial frequency, trajectory: 167.785 Hz
A: axial frequency, formula: 16.821 Hz
A: axial frequency, trajectory: 16.821 Hz
A: radial frequency without -B''/2: 168.207 Hz
A: Larmor frequency at centre: 1.3996 MHz
A: Larmor/radial frequency: 8.342e+03
A: harmonic radial gravity sag: 8.82 um
A: radial length B0/B': 0.10 mm
A: height of zero x stiffness: 9.950 mm
B: bias B0: 10.0 mT
B: B'^2/B0: 400.0 T/m^2
B: radial stiffness of |B|: 300.0 T/m^2
B: omega_r: 129.44 rad/s
B: omega_z: 105.69 rad/s
B: radial frequency, formula: 20.601 Hz
B: radial frequency, trajectory: 20.601 Hz
B: axial frequency, formula: 16.821 Hz
B: axial frequency, trajectory: 16.821 Hz
B: radial frequency without -B''/2: 23.788 Hz
B: Larmor frequency at centre: 69.9812 MHz
B: Larmor/radial frequency: 3.397e+06
B: harmonic radial gravity sag: 585.30 um
B: radial length B0/B': 5.00 mm
B: height of zero x stiffness: 7.500 mm
Isotropic bias: 13.333 mT
Critical bias: 40.000 mT
A: |B| rise at x=10 um, full/harmonic: 0.9925 / 0.9950 uT
A: |B| rise at x=100 um, full/harmonic: 82.4894 / 99.5000 uT
Coil: sphere radius: 30 mm
Coil: current: 1000 A-turns
Coil: bias B0: 4.6077 mT
Coil: gradient B': 1.31009 T/m
Coil: curvature B'': 47.6824 T/m^2
Coil: radial stiffness, formula: 348.6537 T/m^2
Coil: xx stiffness, Biot-Savart: 348.6478 T/m^2
Coil: yy stiffness, Biot-Savart: 348.6478 T/m^2
Coil: zz stiffness, Biot-Savart: 47.6824 T/m^2
```
